# The Coulomb problem on a three-sphere and its cubic Higgs algebra: verification in Python

```python
"""
Coulomb problem on a three-sphere of radius R (Hartree atomic units).
  H = -(1/2) Laplacian - (Z/R) cot(chi),  chi = polar angle from the nucleus.
Results under test:
  E_n = -Z^2/(2 n^2) + (n^2 - 1)/(2 R^2), degeneracy n^2;
  A = (N x L - L x N)/(2R) - Z n is conserved, and
  [A_i, A_j] = i eps_ijk L_k (-2H + 2 L^2/R^2),
  A^2 = Z^2 + 2H(L^2 + 1) - L^2(L^2 + 2)/R^2.
L: angular momentum; N: rotations mixing x0 with x1, x2, x3; n = x/|x|.
Part 1 tests operator identities in exact rational arithmetic.
Part 2 diagonalizes the energy form in each angular-momentum channel l.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.special import eval_gegenbauer, lpmv
from scipy.constants import physical_constants
from sympy import QQ
from sympy.polys.rings import ring

# ---------- Part 1: exact operator identities in embedding coordinates ----------
# s = 1/|x| (three-vector length), k = 1/R, z = nuclear charge.
# Real operators: L = -i ell, N = -i nu. Both are tangent to the sphere,
# so k is a constant for them.
poly_ring, x0, x1, x2, x3, s, k, z = ring("x0,x1,x2,x3,s,k,z", QQ)
x = [x0, x1, x2, x3]
half = QQ(1, 2)


def partial(p, i):
    if i == 0:
        return p.diff(x0)
    return p.diff(x[i]) - x[i] * s**3 * p.diff(s)


def cyclic(i):
    j = i % 3 + 1
    return j, j % 3 + 1


def ell(p, i):
    j, m = cyclic(i)
    return x[j] * partial(p, m) - x[m] * partial(p, j)


def nu(p, i):
    return x0 * partial(p, i) - x[i] * partial(p, 0)


def l_squared(p):
    return -sum(ell(ell(p, i), i) for i in (1, 2, 3))


def n_squared(p):
    return -sum(nu(nu(p, i), i) for i in (1, 2, 3))


def hamiltonian(p):
    return (l_squared(p) + n_squared(p)) * k**2 * half - z * k * x0 * s * p


def lenz(p, i):
    j, m = cyclic(i)
    nu_cross_ell = nu(ell(p, m), j) - nu(ell(p, j), m)
    ell_cross_nu = ell(nu(p, m), j) - ell(nu(p, j), m)
    return -(nu_cross_ell - ell_cross_nu) * k * half - z * x[i] * s * p


def d_chi(p):
    return sum(x[i] * s * nu(p, i) for i in (1, 2, 3))


# Rational points (x0, x1, x2, x3, 1/|x|, 1/R, Z) lying on spheres of radius R.
points = [
    (QQ(4), QQ(1), QQ(2), QQ(2), QQ(1, 3), QQ(1, 5), QQ(1)),
    (QQ(24), QQ(2), QQ(3), QQ(6), QQ(1, 7), QQ(1, 25), QQ(3, 2)),
    (QQ(-5), QQ(4), QQ(8), QQ(8), QQ(1, 12), QQ(1, 13), QQ(2)),
]


def vanishes(p):
    for point in points:
        total = QQ(0)
        for exponents, coefficient in p.terms():
            term = coefficient
            for value, power in zip(point, exponents):
                term = term * value**power
            total = total + term
        if total != 0:
            return False
    return True


trial = x0 * x1**2 + x0**2 * x2 * x3 + 3 * x1 * x2 + x3**3 + 2 * x0 * x3
a_trial = {i: lenz(trial, i) for i in (1, 2, 3)}
h_trial = hamiltonian(trial)
l2_trial = l_squared(trial)

# cot(chi) is harmonic on the sphere away from the poles
assert vanishes(l_squared(x0 * s) + n_squared(x0 * s))
# commutator [N_i, cot] = i n_i / sin^2(chi), i.e. nu_i cot = -n_i / sin^2
assert vanishes(k**2 * nu(x0 * s, 1) + x1 * s**3)

for i in (1, 2, 3):
    j, m = cyclic(i)
    # conservation and vector character of A
    assert vanishes(hamiltonian(a_trial[i]) - lenz(h_trial, i))
    assert vanishes(ell(a_trial[j], i) - lenz(ell(trial, i), j) + a_trial[m])
    # A = -(1/2R)[L^2, n] d/dchi + (cot(chi)/R) n L^2 - Z n
    g = d_chi(trial)
    unit = x[i] * s
    bracket = l_squared(unit * g) - unit * l_squared(g)
    reduced = -bracket * k * half + k * x0 * s * unit * l2_trial - z * unit * trial
    assert vanishes(a_trial[i] - reduced)
    # cubic commutator; the L^2 term cannot be dropped
    commutator = lenz(a_trial[j], i) - lenz(a_trial[i], j)
    linear_part = ell(-2 * h_trial, m)
    cubic_part = ell(2 * k**2 * l2_trial, m)
    assert vanishes(commutator - linear_part - cubic_part)
    assert not vanishes(commutator - linear_part)

assert vanishes(sum(ell(a_trial[i], i) for i in (1, 2, 3)))
a_squared = sum(lenz(a_trial[i], i) for i in (1, 2, 3))
casimir = (z**2 * trial + 2 * hamiltonian(l2_trial + trial)
           - k**2 * l_squared(l2_trial + 2 * trial))
assert vanishes(a_squared - casimir)

# ---------- Part 2: diagonalization of the energy form on the sphere ----------
nodes, node_weights = np.polynomial.legendre.leggauss(240)
chi = 0.5 * np.pi * (nodes + 1.0)
weights = 0.5 * np.pi * node_weights
sin, cos = np.sin(chi), np.cos(chi)
cot = cos / sin


def solve_channel(potential, radius, l, size=46):
    """Energies, radial functions f and df/dchi; norm = integral f^2 sin^2."""
    lam = 2 * l + 2.5
    f = np.empty((size, chi.size))
    df = np.empty_like(f)
    for j in range(size):
        p = eval_gegenbauer(j, lam, nodes)
        dp = np.zeros_like(p)
        if j > 0:
            dp = 2 * lam * eval_gegenbauer(j - 1, lam + 1, nodes) * 2 / np.pi
        f[j] = sin**l * p
        df[j] = l * sin**(l - 1.0) * cos * p + sin**l * dp
        norm = np.sqrt(np.sum(weights * sin**2 * f[j]**2))
        f[j] /= norm
        df[j] /= norm
    overlap = (f * weights * sin**2) @ f.T
    energy = (df * weights * sin**2) @ df.T / (2 * radius**2)
    energy += (f * weights * l * (l + 1)) @ f.T / (2 * radius**2)
    energy += (f * weights * sin**2 * potential) @ f.T
    values, vectors = eigh(energy, overlap)
    return values, vectors.T @ f, vectors.T @ df


def level(n, charge, inv_r2):
    return -charge**2 / (2 * n**2) + (n**2 - 1) * inv_r2 / 2


def c_formula(n, l, charge, inv_r2):
    return (n**2 - l**2) * (charge**2 / n**2 + l**2 * inv_r2)


def ladder_test(charge, radius):
    """Test levels, top states and ladder norms; return channels and c_l."""
    inv_r2 = 1 / radius**2
    channels = [solve_channel(-charge / radius * cot, radius, l) for l in range(6)]
    c_measured = {}
    for n in range(1, 6):
        for l in range(n):
            values, f, df = channels[l]
            index = n - l - 1
            assert abs(values[index] - level(n, charge, inv_r2)) < 1e-8
            if l == n - 1:
                top = sin**l * np.exp(-charge * radius * chi / n)
                top /= np.sqrt(np.sum(weights * sin**2 * top**2))
                projection = np.sum(weights * sin**2 * top * f[0])
                assert abs(abs(projection) - 1) < 1e-8
            if l > 0:
                u = sin * f[index]
                du = cos * f[index] + sin * df[index]
                lowered = (du + l * cot * u) / radius - charge * u / l
                norm2 = np.sum(weights * lowered**2)
                target = sin * channels[l - 1][1][index + 1]
                projection = np.sum(weights * target * lowered)
                assert abs(projection**2 - norm2) < 1e-7
                c_measured[n, l] = l**2 * norm2
                expected = c_formula(n, l, charge, inv_r2)
                assert abs(c_measured[n, l] - expected) < 1e-6
    return channels, c_measured


ladder_test(2.0, 3.0)
Z, R = 1.0, 10.0
channels, c_values = ladder_test(Z, R)

# Multiplicities by clustering all eigenvalues below a cutoff between n=5 and n=6
cutoff = 0.5 * (level(5, Z, 1 / R**2) + level(6, Z, 1 / R**2))
found = sorted((e, 2 * l + 1) for l in range(6)
               for e in channels[l][0] if e < cutoff)
clusters = []
for e, count in found:
    if clusters and abs(e - clusters[-1][0]) < 1e-6:
        clusters[-1][1] += count
    else:
        clusters.append([e, count])
assert [c[1] for c in clusters] == [n**2 for n in range(1, 6)]
negative_states = sum(count for e, count in found if e < 0)

# Roots in l^2 of c = Z^2 + 2 E l^2 - l^2 (l^2 - 1)/R^2 at the computed n=3 energy
E3 = clusters[2][0]
roots = np.sort(np.roots([-1 / R**2, 2 * E3 + 1 / R**2, Z**2]).real)
assert abs(roots[1] - 9) < 1e-5 and roots[0] < 0

# Commutator factor -2E + 2 l(l+1)/R^2 compared with measured ladder strengths
c3 = [Z**2, c_values[3, 1], c_values[3, 2], 0.0]
factors = [(c3[l] - c3[l + 1]) / (2 * l + 1) for l in range(3)]
for l in range(3):
    assert abs(factors[l] - (-2 * E3 + 2 * l * (l + 1) / R**2)) < 1e-6


def a3_by_quadrature(n, m):
    """Matrix of A_3 in level n at fixed m, from the reduced operator form."""
    ls = range(m, n)
    angular = {}
    for l in ls:
        y = lpmv(m, l, nodes)
        angular[l] = y / np.sqrt(np.sum(node_weights * y**2))
    matrix = np.zeros((n - m, n - m))
    for a, lp in enumerate(ls):
        for b, l in enumerate(ls):
            cosine = np.sum(node_weights * angular[lp] * nodes * angular[l])
            f, df = channels[l][1][n - l - 1], channels[l][2][n - l - 1]
            bra = channels[lp][1][n - lp - 1]
            action = (-(lp * (lp + 1) - l * (l + 1)) / 2 * df
                      + l * (l + 1) * cot * f) / R - Z * f
            matrix[a, b] = cosine * np.sum(weights * sin**2 * bra * action)
    return matrix


def a3_by_formula(n, m, inv_r2):
    off = [np.sqrt(c_formula(n, l, Z, inv_r2) * (l**2 - m**2) / (4 * l**2 - 1))
           for l in range(m + 1, n)]
    return np.diag(off, 1) + np.diag(off, -1)


a3_top, a3_flat = [], []
for m in (0, 1):
    matrix = a3_by_quadrature(3, m)
    assert np.max(np.abs(matrix - matrix.T)) < 1e-7
    eigenvalues = np.linalg.eigvalsh(matrix)
    expected = np.linalg.eigvalsh(a3_by_formula(3, m, 1 / R**2))
    assert np.max(np.abs(eigenvalues - expected)) < 1e-6
    a3_top.append(eigenvalues[-1])
    a3_flat.append(np.linalg.eigvalsh(a3_by_formula(3, m, 0.0))[-1])
assert abs(a3_flat[0] / a3_flat[1] - 2) < 1e-10
assert abs(a3_top[0] / a3_top[1] - 2) > 0.05

# Replacing cot(chi) by 1/chi removes the degeneracy of 2s and 2p
geodesic = -Z / (R * chi)
e_2s = solve_channel(geodesic, R, 0)[0][1]
e_2p = solve_channel(geodesic, R, 1)[0][0]
assert abs(e_2s - e_2p) > 1e-3
cot_split = channels[0][0][1] - channels[1][0][0]
assert abs(cot_split) < 1e-8

# ---------- Worked example ----------
to_ev = physical_constants["Hartree energy in eV"][0]
print(f"Nuclear charge Z = {Z:.0f}")
print(f"Sphere radius R = {R:.0f} bohr")
print("Levels from diagonalization (hartree), multiplicity, flat value:")
for n, (e, count) in enumerate(clusters, start=1):
    print(f"  n={n}: E = {e:.6f}, states = {count}, flat = {level(n, Z, 0.0):.6f}")
print(f"States with E < 0: {negative_states}")
gap = clusters[1][0] - clusters[0][0]
flat_gap = level(2, Z, 0.0) - level(1, Z, 0.0)
print(f"Gap n=1 to 2, sphere: {gap:.6f} hartree = {gap * to_ev:.4f} eV")
print(f"Gap n=1 to 2, flat:   {flat_gap:.6f} hartree = {flat_gap * to_ev:.4f} eV")
print("Level n=3, ladder strengths c_l (atomic units):")
for l in range(4):
    origin = "by quadrature" if l in (1, 2) else "end value"
    print(f"  c_{l} = {c3[l]:.6f} ({origin})")
print(f"Roots of c in l^2 at E_3: {roots[1]:.4f} and {roots[0]:.4f}")
print("Commutator factor -2E + 2l(l+1)/R^2 for n=3 (hartree):")
for l in range(3):
    print(f"  l={l}: {factors[l]:.6f}")
print("Largest eigenvalue of A_3 in level n=3 (atomic units):")
for m in (0, 1):
    print(f"  m={m}: sphere {a3_top[m]:.6f}, flat {a3_flat[m]:.6f}")
print(f"Ratio m=0 to m=1: sphere {a3_top[0] / a3_top[1]:.4f}, "
      f"flat {a3_flat[0] / a3_flat[1]:.4f}")
print("Potential -Z/(R chi) in place of the cotangent:")
print(f"  E(2s) = {e_2s:.6f} hartree")
print(f"  E(2p) = {e_2p:.6f} hartree")
print(f"  E(2s) - E(2p) = {e_2s - e_2p:.6f} hartree")
print(f"Cotangent: |E(2s) - E(2p)| below 1e-8 hartree: {abs(cot_split) < 1e-8}")
print("all assertions hold")
```

Printed output:

```
Nuclear charge Z = 1
Sphere radius R = 10 bohr
Levels from diagonalization (hartree), multiplicity, flat value:
  n=1: E = -0.500000, states = 1, flat = -0.500000
  n=2: E = -0.110000, states = 4, flat = -0.125000
  n=3: E = -0.015556, states = 9, flat = -0.055556
  n=4: E = 0.043750, states = 16, flat = -0.031250
  n=5: E = 0.100000, states = 25, flat = -0.020000
States with E < 0: 14
Gap n=1 to 2, sphere: 0.390000 hartree = 10.6124 eV
Gap n=1 to 2, flat:   0.375000 hartree = 10.2043 eV
Level n=3, ladder strengths c_l (atomic units):
  c_0 = 1.000000 (end value)
  c_1 = 0.968889 (by quadrature)
  c_2 = 0.755556 (by quadrature)
  c_3 = 0.000000 (end value)
Roots of c in l^2 at E_3: 9.0000 and -11.1111
Commutator factor -2E + 2l(l+1)/R^2 for n=3 (hartree):
  l=0: 0.031111
  l=1: 0.071111
  l=2: 0.151111
Largest eigenvalue of A_3 in level n=3 (atomic units):
  m=0: sphere 0.724185, flat 0.666667
  m=1: sphere 0.388730, flat 0.333333
Ratio m=0 to m=1: sphere 1.8630, flat 2.0000
Potential -Z/(R chi) in place of the cotangent:
  E(2s) = -0.130000 hartree
  E(2p) = -0.126447 hartree
  E(2s) - E(2p) = -0.003553 hartree
Cotangent: |E(2s) - E(2p)| below 1e-8 hartree: True
all assertions hold
```
